**Ziman's phonon–carrier rate tested against a direct golden-rule sum**

The program tests 1/τ = AωΦ for a longitudinal acoustic phonon of frequency ω = vq, where A is the slope of the cold linear law and Φ is the mean carrier occupation over an energy range ħω. It asserts that the formula agrees with a three-dimensional k-space sum using a narrow Gaussian for energy conservation; the largest relative error was 1.3×10⁻⁵ for warm spherical valleys and 3.4×10⁻⁶ for an ellipsoidal one. For cold carriers with k_s = mv/ħ = 0.1 k_F, the sum gives Φ = 1.000, 0.475 and 0.000 at q/k_F = 1.7, 2.0 and 2.3. Further assertions cover the balance of emission and absorption, the absorption of a classical sound wave, the half-height point, undamped long waves when carriers are slower than sound, and the screening of valley shifts. The worked example is n-type silicon at 10²⁰ cm⁻³ with rough typical parameters and spherical valleys, where the rate peaks at about 20 ns⁻¹ at 20 K and 12 ns⁻¹ at 300 K. The output also sizes what that model neglects: mass anisotropy splits the cutoff into 1.22 and 2.67 nm⁻¹, and the electron path of about 3.8 nm limits the linear law at long waves.

## Verification by program

```python
"""
Damping of longitudinal acoustic phonons by carriers in a doped semiconductor.

Result under test (omega = v q, parabolic valleys, two spins per valley):
    1/tau = A omega Phi
    A     = sum over valleys of D^2 m_d^(3/2) m_q^(1/2) / (2 pi rho v hbar^3)
    Phi   = (kT/hbar omega) ln{ [1+exp((mu-E_min)/kT)]
                              / [1+exp((mu-E_min-hbar omega)/kT)] }
    E_min = (hbar q/2 - m_q v)^2 / (2 m_q)
D: deformation energy, rho: mass density, v: sound speed, mu: chemical
potential, m_q: mass along q, m_d: density-of-states mass (both m if isotropic).
Cold limit: linear in omega up to q = 2kF-2ks, zero above 2kF+2ks, ks = m v/hbar.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def filling(q, v, kT, mu, m_q, hbar=1.0):
    """Phi: mean carrier occupation that controls the damping."""
    e_min = (hbar * q / 2 - m_q * v) ** 2 / (2 * m_q)
    x = hbar * v * q / kT
    a = (mu - e_min) / kT
    return (np.logaddexp(0, a) - np.logaddexp(0, a - x)) / x


def slope(D, v, rho, m_d, m_q, hbar=1.0):
    """A for one valley."""
    return D**2 * m_d**1.5 * m_q**0.5 / (2 * np.pi * rho * v * hbar**3)


def golden_rule_rate(q, v, kT, mu, masses=(1.0, 1.0, 1.0)):
    """Direct k-space sum with a narrow Gaussian delta; hbar = D = rho = 1."""
    m_q, m_1, m_2 = masses
    omega, eta, n = v * q, 0.002, 300
    # the grid along q only has to cover the narrow Gaussian
    centre = m_q * omega / q - q / 2
    kz = centre + np.linspace(-6, 6, 49) * eta * m_q / q
    e_max = mu + 30 * kT
    k1 = (np.arange(n) + 0.5) / n * np.sqrt(2 * m_1 * e_max)
    k2 = (np.arange(n) + 0.5) / n * np.sqrt(2 * m_2 * e_max)
    e_side = k1[:, None] ** 2 / (2 * m_1) + k2[None, :] ** 2 / (2 * m_2)
    total = 0.0
    for k in kz:
        e_first = k**2 / (2 * m_q) + e_side
        e_last = (k + q) ** 2 / (2 * m_q) + e_side
        delta = np.exp(-(((e_last - e_first - omega) / eta) ** 2) / 2)
        delta /= eta * np.sqrt(2 * np.pi)
        occ = expit((mu - e_first) / kT) - expit((mu - e_last) / kT)
        total += np.sum(occ * delta)
    total *= 4 * (kz[1] - kz[0]) * (k1[1] - k1[0]) * (k2[1] - k2[0])
    coupling = q**2 / (2 * omega)
    return 2 * np.pi * coupling * 2 / (2 * np.pi) ** 3 * total


# ---- tests in units hbar = m = kF = D = rho = 1 (Fermi energy 0.5) ----
# warm carriers; tolerance covers the finite width of the Gaussian
worst = 0.0
for q in (0.5, 1.0, 1.9, 2.3):
    direct = golden_rule_rate(q, 0.1, 0.1, 0.5)
    formula = slope(1, 0.1, 1, 1, 1) * 0.1 * q * filling(q, 0.1, 0.1, 0.5, 1)
    worst = max(worst, abs(direct / formula - 1))
assert worst < 5e-3

# ellipsoidal valley, three different principal masses
masses = (2.0, 0.5, 0.8)
m_dos = np.prod(masses) ** (1 / 3)
direct = golden_rule_rate(1.5, 0.1, 0.1, 0.5, masses)
formula = (slope(1, 0.1, 1, m_dos, masses[0]) * 0.15
           * filling(1.5, 0.1, 0.1, 0.5, masses[0]))
ellipsoid_error = abs(direct / formula - 1)
assert ellipsoid_error < 5e-3

# cold carriers: full linear rate, partial rate at 2kF, no rate beyond
ks = 0.1
cold = []
for q, expected in ((1.7, 1.0), (2.0, 0.5 - ks / 4), (2.3, 0.0)):
    linear_rate = q / (2 * np.pi)
    cold.append(golden_rule_rate(q, ks, 0.005, 0.5) / linear_rate)
    assert abs(cold[-1] - expected) < 0.01
# all carriers slower than sound: long waves are not damped
assert golden_rule_rate(0.3, 1.5, 0.005, 0.5) / (0.3 / (2 * np.pi)) < 0.01

# emission minus absorption equals simple relaxation towards Bose occupation
kT, mu, w, e_min, N = 0.1, 0.5, 0.2, 0.3, 3.7


def occ(e):
    return expit((mu - e) / kT)


emission = quad(lambda e: occ(e + w) * (1 - occ(e)), e_min, 6, points=[mu])[0]
absorption = quad(lambda e: occ(e) * (1 - occ(e + w)), e_min, 6, points=[mu])[0]
bose = 1 / np.expm1(w / kT)
a = (mu - e_min) / kT
closed = kT * (np.logaddexp(0, a) - np.logaddexp(0, a - w / kT))
assert abs((N + 1) * emission - N * absorption + (N - bose) * closed) < 1e-7

# classical sound wave: power given to nearly collisionless carriers / energy
vs, g, q = 0.3, 1e-5, 1e-3
absorbed = 0.5 * quad(lambda c: c**2 * g / (g**2 + (c - vs) ** 2), -1, 1,
                      points=[vs - 1e-3, vs, vs + 1e-3], limit=500)[0]
dos_fermi = 1 / np.pi**2
classical = q * dos_fermi * absorbed / vs**2
quantum = slope(1, vs, 1, 1, 1) * vs * q * filling(q, vs, 0.01, 0.5, 1)
classical_error = abs(classical / quantum - 1)
assert classical_error < 2e-3

# half height lies where hbar^2 q^2/8m + m v^2/2 = mu, at any temperature
for kT_test in (0.01, 0.1):
    root = brentq(lambda q: filling(q, 0.1, kT_test, 0.5, 1) - 0.5, 1, 3)
    assert abs(root - 2 * np.sqrt(1 - 0.1**2)) < 1e-8


def lindhard(x):
    """Static response of a cold gas relative to q = 0, x = q/2kF."""
    def part(k):
        return k * np.log(abs((k + x) / (k - x)))
    if x < 1:
        val = quad(part, 0, x, limit=200)[0] + quad(part, x, 1, limit=200)[0]
    else:
        val = quad(part, 0, 1, limit=200)[0]
    return val / (2 * x)


# ---- example: n-type silicon, q along [100]; rough typical parameters ----
e, hbar, me = const.e, const.hbar, const.m_e
n_cm3, valleys = 1e20, 6
m_long, m_tran = 0.92, 0.19
xi_u, xi_d = 9.0, 1.0            # eV
rho, v = 2330.0, 8400.0          # kg/m3, m/s
eps_r, lattice_nm = 11.7, 0.543
mobility, alpha = 90.0, 0.5      # cm2/Vs, 1/eV

m_d = (m_long * m_tran**2) ** (1 / 3)
m = m_d * me
n = n_cm3 * 1e6
kF = (3 * np.pi**2 * n / valleys) ** (1 / 3)
EF = (hbar * kF) ** 2 / (2 * m) / e
k_sound = m * v / hbar
shifts = np.array([xi_d + xi_u] * 2 + [xi_d] * 4)
D_mean = shifts.mean()
D_dev = shifts - D_mean
D_rms = np.sqrt(np.mean(D_dev**2))
A = valleys * slope(D_rms * e, v, rho, m, m, hbar)


def chemical_potential(kT_eV):
    """Fixes the carrier density; all energies in eV."""
    def excess(mu_eV):
        top = max(mu_eV, 0) + 40 * kT_eV
        pts = [p for p in (mu_eV - 8 * kT_eV, mu_eV, mu_eV + 8 * kT_eV)
               if 0 < p < top]
        val = quad(lambda E: np.sqrt(E) * expit((mu_eV - E) / kT_eV), 0, top,
                   points=pts or None, limit=300)[0]
        return val / (2 / 3 * EF**1.5) - 1
    return brentq(excess, -0.5 * EF, 1.5 * EF)


temps = (20.0, 300.0)
kTs = [const.k * T / e for T in temps]
mus = [chemical_potential(kT_eV) for kT_eV in kTs]


def phi(q, i, m_q=m):
    return filling(q, v, kTs[i] * e, mus[i] * e, m_q, hbar)


def rate(q, i):
    return A * v * q * phi(q, i)


# screening: solve the self-consistent valley shifts and compare
q2 = 2 * kF
dos = 1.5 * n / (EF * e)
qTF = np.sqrt(e**2 * dos / (const.epsilon_0 * eps_r))


def dielectric(q):
    return 1 + (qTF / q) ** 2 * lindhard(q / q2)


per_valley = (dielectric(q2) - 1) / valleys
solved = np.linalg.solve(np.eye(6) + per_valley * np.ones((6, 6)), shifts)
common = D_mean / dielectric(q2)
assert abs(np.sum(solved**2) / (6 * (D_rms**2 + common**2)) - 1) < 1e-10
# one valley only, dopant ions held fixed: the screened long-wave rate goes as
# the fifth power; ions that move with the lattice leave a coupling 2EF/3, which
# makes the rate linear again at the longest waves
qa, qb = 0.002 * qTF, 0.004 * qTF
power = np.log((qb / dielectric(qb)**2) / (qa / dielectric(qa)**2)) / np.log(2)
assert abs(power - 5) < 1e-2

print("golden rule vs formula, worst error: %.1e" % worst)
print("ellipsoidal valley, error: %.1e" % ellipsoid_error)
print("classical sound absorption, error: %.1e" % classical_error)
print("cold Phi, ks=0.1kF, q/kF=1.7,2.0,2.3: %.3f %.3f %.3f" % tuple(cold))
print("density %.1e cm^-3, valleys %d" % (n_cm3, valleys))
print("masses long, tran, dos: %.2f %.2f %.3f m_e" % (m_long, m_tran, m_d))
print("Xi_u %.1f eV, Xi_d %.1f eV" % (xi_u, xi_d))
print("mean shift %.2f eV, rms spread %.3f eV" % (D_mean, D_rms))
print("mass density %.0f kg/m3, sound speed %.0f m/s" % (rho, v))
print("kF %.4f nm^-1, 2kF %.4f nm^-1" % (kF * 1e-9, q2 * 1e-9))
print("k_s = mv/hbar: %.4f nm^-1" % (k_sound * 1e-9))
print("cold edges (2kF-2ks, 2kF+2ks)/2kF: %.4f %.4f"
      % (1 - k_sound / kF, 1 + k_sound / kF))
print("Fermi energy %.2f meV" % (EF * 1e3))
for i, T in enumerate(temps):
    print("T %.0f K: kT %.3f meV, mu %.2f meV" % (T, kTs[i]*1e3, mus[i]*1e3))
print("slope A = %.4e (rate/omega, no unit)" % A)
print("at 2kF: frequency %.3f THz, phonon energy %.2f meV"
      % (v * q2 / (2 * np.pi) * 1e-12, hbar * v * q2 / e * 1e3))
print("q/2kF | f (THz) | A omega, rate 20 K, rate 300 K (ns^-1)")
for r in (0.1, 0.25, 0.5, 0.75, 0.9, 1.0, 1.1, 1.25, 1.5):
    q = r * q2
    print("%.2f | %.3f | %.3f %.3f %.3f" % (
        r, v * q / (2 * np.pi) * 1e-12, A * v * q * 1e-9,
        rate(q, 0) * 1e-9, rate(q, 1) * 1e-9))
for i, T in enumerate(temps):
    marks = [brentq(lambda r: phi(r * q2, i) - level, 0.01, 3)
             for level in (0.8, 0.5, 0.2)]
    print("%.0f K: Phi=0.8,0.5,0.2 at q/2kF %.3f %.3f %.3f" % (T, *marks))
    grid = np.linspace(0.05, 2, 3901)
    values = rate(grid * q2, i)
    j = np.argmax(values)
    print("%.0f K: peak %.2f ns^-1 at q/2kF %.3f, phonon path %.3f um"
          % (T, values[j] * 1e-9, grid[j], v / values[j] * 1e6))
print("300 K: Phi at q/2kF=0.1: %.3f" % phi(0.1 * q2, 1))

print("-- neglected effects --")
m_along = np.array([m_long] * 2 + [m_tran] * 4) * me
A_valley = np.array([slope(d * e, v, rho, m, mq, hbar)
                     for d, mq in zip(D_dev, m_along)])
print("anisotropic slope / model slope: %.3f" % (A_valley.sum() / A))
print("share of slope from the 2 valleys along q: %.3f"
      % (A_valley[:2].sum() / A_valley.sum()))
print("their cutoff, other cutoff: %.3f %.3f nm^-1"
      % tuple(q2 * np.sqrt(np.array([m_long, m_tran]) / m_d) * 1e-9))
print("screening wavevector %.3f nm^-1" % (qTF * 1e-9))
for r in (0.1, 0.5, 1.0):
    eps = dielectric(r * q2)
    print("q/2kF %.1f: eps %.2f, common shift adds %.1f %%"
          % (r, eps, 100 * (D_mean / eps / D_rms) ** 2))
print("one valley, screened, fixed ions: long-wave power of omega %.3f" % power)
m_cond = 3 / (1 / m_long + 2 / m_tran)
tau_e = mobility * 1e-4 * m_cond * me / e
path = hbar * kF / m * tau_e
print("mobility %.0f cm2/Vs, conductivity mass %.3f m_e" % (mobility, m_cond))
print("electron time %.2f fs, path %.2f nm" % (tau_e * 1e15, path * 1e9))
print("hbar/time %.1f meV; q l at 2kF %.2f" % (hbar/tau_e/e*1e3, q2 * path))
print("q l = 1 at q/2kF %.3f" % (1 / (q2 * path)))
EF_np = (np.sqrt(1 + 4 * alpha * EF) - 1) / (2 * alpha)
print("nonparabolicity %.1f /eV: slope +%.1f %%"
      % (alpha, 100 * ((1 + 2 * alpha * EF_np) ** 2 - 1)))
half_phase = q2 * lattice_nm * 1e-9 / 8
print("plane-chain dispersion at 2kF: frequency -%.2f %%"
      % (100 * (1 - np.sin(half_phase) / half_phase)))
print("all tests passed")
```

Printed output:

```
golden rule vs formula, worst error: 1.3e-05
ellipsoidal valley, error: 3.4e-06
classical sound absorption, error: 5.1e-05
cold Phi, ks=0.1kF, q/kF=1.7,2.0,2.3: 1.000 0.475 0.000
density 1.0e+20 cm^-3, valleys 6
masses long, tran, dos: 0.92 0.19 0.321 m_e
Xi_u 9.0 eV, Xi_d 1.0 eV
mean shift 4.00 eV, rms spread 4.243 eV
mass density 2330 kg/m3, sound speed 8400 m/s
kF 0.7902 nm^-1, 2kF 1.5805 nm^-1
k_s = mv/hbar: 0.0233 nm^-1
cold edges (2kF-2ks, 2kF+2ks)/2kF: 0.9705 1.0295
Fermi energy 74.02 meV
T 20 K: kT 1.723 meV, mu 73.99 meV
T 300 K: kT 25.852 meV, mu 65.21 meV
slope A = 1.6481e-03 (rate/omega, no unit)
at 2kF: frequency 2.113 THz, phonon energy 8.74 meV
q/2kF | f (THz) | A omega, rate 20 K, rate 300 K (ns^-1)
0.10 | 0.211 | 2.188 2.188 2.021
0.25 | 0.528 | 5.470 5.470 4.990
0.50 | 1.056 | 10.940 10.940 9.392
0.75 | 1.585 | 16.410 16.410 11.694
0.90 | 1.902 | 19.692 19.679 10.829
1.00 | 2.113 | 21.880 10.732 9.085
1.10 | 2.324 | 24.068 0.008 6.751
1.25 | 2.641 | 27.350 0.000 3.412
1.50 | 3.169 | 32.820 0.000 0.644
20 K: Phi=0.8,0.5,0.2 at q/2kF 0.977 0.999 1.022
20 K: peak 20.25 ns^-1 at q/2kF 0.938, phonon path 0.415 um
300 K: Phi=0.8,0.5,0.2 at q/2kF 0.629 0.938 1.169
300 K: peak 11.70 ns^-1 at q/2kF 0.764, phonon path 0.718 um
300 K: Phi at q/2kF=0.1: 0.924
-- neglected effects --
anisotropic slope / model slope: 1.384
share of slope from the 2 valleys along q: 0.815
their cutoff, other cutoff: 2.674 1.215 nm^-1
screening wavevector 1.770 nm^-1
q/2kF 0.1: eps 126.06, common shift adds 0.0 %
q/2kF 0.5: eps 5.58, common shift adds 2.9 %
q/2kF 1.0: eps 1.63, common shift adds 33.6 %
one valley, screened, fixed ions: long-wave power of omega 5.000
mobility 90 cm2/Vs, conductivity mass 0.258 m_e
electron time 13.22 fs, path 3.76 nm
hbar/time 49.8 meV; q l at 2kF 5.95
q l = 1 at q/2kF 0.168
nonparabolicity 0.5 /eV: slope +14.8 %
plane-chain dispersion at 2kF: frequency -0.19 %
all tests passed
```
